# Widths in a Rydberg series and the complex quantum defect

## Premises and conventions

I use atomic units ($\hbar=m_e=e=4\pi\varepsilon_0=1$), so that energies are in hartree, and the time factor $e^{-iEt}$. A state of complex energy $E_n-i\Gamma_n/2$ then decays in probability as $e^{-\Gamma_n t}$. I call $\Gamma_n$ its width and $1/\Gamma_n$ its lifetime.

An electron moves outside an ion of net charge $z>0$. A channel $i$ consists of a state of the ion, with threshold energy $I_i$, and an integer orbital angular momentum $\ell_i$ of the outer electron, coupled to a given total symmetry. I work under four premises.

1. The Hamiltonian is nonrelativistic, real and symmetric.
2. Beyond a core radius $r_0$ the channels are uncoupled, and the radial function in each obeys
$$u_i''+\left[2(E-I_i)+\frac{2z}{r}-\frac{\ell_i(\ell_i+1)}{r^2}\right]u_i=0 .$$
3. In the energy range considered there is one closed channel $c$, with $E<I_c$, and one or more open channels, labelled collectively $o$.
4. The reaction matrix $K$ defined in Problem 1 is finite and independent of energy in this range, and it keeps its value when I continue the energy to complex values.

As solutions of the radial equation I take the standard energy-normalised Coulomb functions, $f$ regular and $g$ irregular, with Wronskian $fg'-f'g=2/\pi$. In an open channel, with $k=\sqrt{2(E-I_i)}$, their known forms at large $r$ are

$$f\simeq\sqrt{\frac{2}{\pi k}}\,\sin\theta,\qquad g\simeq-\sqrt{\frac{2}{\pi k}}\,\cos\theta ,$$

where $\theta=kr+(z/k)\ln 2kr-\ell\pi/2+\sigma_\ell$ and $\sigma_\ell$ is the Coulomb phase. In the closed channel I define the effective quantum number $\nu$ by

$$E=I_c-\frac{z^2}{2\nu^2},\qquad \operatorname{Re}\nu>\ell_c . \tag{1}$$

There the known forms at large $r$ are, apart from exponentially decaying terms,

$$f\simeq G(r)\sin\pi(\nu-\ell_c),\qquad g\simeq-G(r)\cos\pi(\nu-\ell_c), \tag{2}$$

with a common growing factor $G(r)\propto r^{-\nu}e^{zr/\nu}$.

## Problem 1. The scattering matrix of the core

Before any condition is imposed at infinity, there are as many independent solutions regular in the core as there are channels. For $r>r_0$, write the radial function of solution $j$ in channel $i$ as

$$u_{ij}=f_i\,\delta_{ij}-g_iK_{ij}.$$

Show that $K$ is symmetric. Pass to the functions $\varphi^\pm=-g\pm if$ and find the matrix $\chi$ that connects their coefficients.

**Solution.** By premise 1 I can choose the solutions real, so $K$ is real. Green's theorem, applied to two solutions $j$ and $j'$ of the same energy, makes the sum over channels of their Wronskians vanish at $r_0$:

$$0=\sum_i\left(u_{ij}u_{ij'}'-u_{ij}'u_{ij'}\right)=\frac{2}{\pi}\left(K_{j'j}-K_{jj'}\right).$$

Hence $K$ is symmetric.

In an open channel $\varphi^\pm\propto e^{\pm i\theta}$, so $\varphi^+$ is outgoing and $\varphi^-$ is incoming. I treat $f$, $g$ and $\varphi^\pm$ as diagonal matrices and insert $f=(\varphi^+-\varphi^-)/2i$ and $g=-(\varphi^++\varphi^-)/2$:

$$f-gK=\frac{1}{2i}\left[\varphi^+(1+iK)-\varphi^-(1-iK)\right].$$

Multiplying from the right by $-2i(1-iK)^{-1}$ gives the equivalent set of solutions $\varphi^--\varphi^+\chi$, with

$$\chi=(1+iK)(1-iK)^{-1}. \tag{3}$$

A real orthogonal matrix diagonalises $K$, and each real eigenvalue $\kappa$ becomes an eigenvalue $(1+i\kappa)/(1-i\kappa)$ of $\chi$, of modulus one. Therefore $\chi$ is unitary and symmetric. The general solution regular in the core is

$$u_i=a_i\varphi_i^--b_i\varphi_i^+,\qquad b=\chi a , \tag{4}$$

where the index $i$ includes the closed channel.

## Problem 2. The boundary condition in the closed channel

Find the relation between $a_c$ and $b_c$ that removes the growing part of $u_c$. Use it to find the levels when $c$ is not coupled to the open channels.

**Solution.** By (2), the growing parts of $\varphi_c^\pm$ are $G\,e^{\pm i\pi(\nu-\ell_c)}$. The growing part of $u_c$ is then

$$G(r)\left[a_c\,e^{-i\pi(\nu-\ell_c)}-b_c\,e^{i\pi(\nu-\ell_c)}\right].$$

I set the bracket to zero. Since $\ell_c$ is an integer, it drops out:

$$a_c=w\,b_c,\qquad w\equiv e^{2\pi i\nu}. \tag{5}$$

At real energy, an amplitude that leaves the core in the closed channel thus comes back with the same modulus and with the added phase $2\pi\nu$.

Without coupling, $\chi_{cc}$ has modulus one, and I write it as $e^{2\pi i\mu}$. By (3) this means $K_{cc}=\tan\pi\mu$. The two equations $b_c=\chi_{cc}a_c$ and $a_c=wb_c$ have a nonzero solution when $e^{2\pi i(\nu+\mu)}=1$, that is, when

$$\nu=n-\mu$$

with integer $n$. With (1) this is a Rydberg series of bound levels with the real quantum defect $\mu$.

## Problem 3. Eliminating the closed channel

Restore the coupling. Find the physical scattering matrix $S$, defined by $b_o=Sa_o$, show that it is unitary, and extend the definition of the quantum defect to this case.

**Solution.** With (5), the equations $b=\chi a$ become

$$b_o=\chi_{oo}a_o+\chi_{oc}\,w\,b_c,\qquad b_c=\chi_{co}a_o+\chi_{cc}\,w\,b_c .$$

The second one gives

$$b_c=\frac{\chi_{co}a_o}{1-\chi_{cc}w}, \tag{6}$$

and substitution in the first gives

$$S=\chi_{oo}+\frac{\chi_{oc}\,\chi_{co}}{e^{-2\pi i\nu}-\chi_{cc}}. \tag{7}$$

Unitarity of $\chi$ says that $|b_o|^2+|b_c|^2=|a_o|^2+|a_c|^2$. At real $\nu$, equation (5) makes $|a_c|=|b_c|$. It follows that $|b_o|^2=|a_o|^2$ for every $a_o$, so $S$ is unitary.

The column $c$ of $\chi$ is a unit vector, and so

$$P\equiv\sum_{i\,\text{open}}|\chi_{ic}|^2=1-|\chi_{cc}|^2 .$$

Here $P$ is the probability that an electron entering the core in channel $c$ leaves it in an open channel. From now on I take $0<P<1$. Then $0<|\chi_{cc}|<1$, and I can keep the exponential form of Problem 2 by giving the defect an imaginary part:

$$\chi_{cc}=e^{2\pi i(\mu+i\beta)},\qquad \beta=-\frac{1}{2\pi}\ln|\chi_{cc}|=-\frac{1}{4\pi}\ln(1-P)>0 . \tag{8}$$

The number $\mu+i\beta$ is the complex quantum defect. Its real part is defined modulo one, and I fix it by $-\tfrac12<\mu\le\tfrac12$. By premise 4, both $\mu$ and $\beta$ are constant along the series.

## Problem 4. Poles, positions and widths

Locate the poles of $S$ in the variable $\nu$ and convert them into resonance energies and widths.

**Solution.** The denominator of (7) vanishes when $e^{-2\pi i\nu}=e^{2\pi i(\mu+i\beta)}$, that is, at

$$\nu=n-\mu-i\beta=\nu_n-i\beta,\qquad \nu_n\equiv n-\mu . \tag{9}$$

I keep those integers $n$ for which $\nu_n>\ell_c$ and the energy lies in the range of the premises. The derivative of the denominator at such a point is $-2\pi i\chi_{cc}$, so the residue of $S$ in $\nu$ is $i\chi_{oc}\chi_{co}/(2\pi\chi_{cc})$. It is a nonzero matrix because $P>0$, and each point (9) is therefore a simple pole. At these points the equations of Problem 3 have a solution with $a_o=0$ and $b_c\neq0$, which describes a state that emits electrons with none coming in.

In the $\nu$ plane the poles are one unit apart, on a line at the distance $\beta$ below the real axis. To map them to energy I insert (9) in (1):

$$E_n-\frac{i}{2}\Gamma_n=I_c-\frac{z^2}{2(\nu_n-i\beta)^2}=I_c-\frac{z^2\,(\nu_n+i\beta)^2}{2(\nu_n^2+\beta^2)^2}.$$

The real and imaginary parts are

$$E_n=I_c-\frac{z^2}{2}\,\frac{\nu_n^2-\beta^2}{(\nu_n^2+\beta^2)^2},\qquad \Gamma_n=\frac{2\beta z^2\nu_n}{(\nu_n^2+\beta^2)^2}. \tag{10}$$

The width is positive because $\beta>0$, so the state decays in time. I factor it as

$$\Gamma_n=\Gamma_n^{(0)}\left(1+\frac{\beta^2}{\nu_n^2}\right)^{-2},$$

where

$$\boxed{\;\Gamma_n^{(0)}=\frac{2\beta z^2}{\nu_n^3}=-\frac{z^2}{\pi\nu_n^3}\,\ln|\chi_{cc}|\;} \tag{11}$$

in hartree. The leading relative correction to (11) is $-2\beta^2/\nu_n^2$. The condition for using (11) is thus $\beta\ll\nu_n$, which any fixed coupling with $P<1$ meets at large enough $n$.

## Problem 5. Width over spacing, and the meaning of the logarithm

(a) Compare the width with the spacing $D_n=(E_{n+1}-E_{n-1})/2$. (b) Express (11) through the period of the classical orbit.

**Solution.** (a) From (1), the energy interval per unit of $\nu$ is $dE/d\nu=z^2/\nu^3$. Dividing (11) by its value at $\nu_n$ gives

$$\frac{\Gamma_n^{(0)}}{z^2/\nu_n^3}=2\beta ,$$

in which neither $n$ nor $z$ appears. For the spacing of the actual pole positions I expand (10) at fixed $\beta$:

$$E_n=I_c-\frac{z^2}{2\nu_n^2}+\frac{3z^2\beta^2}{2\nu_n^4}+O(\nu_n^{-6}).$$

A central difference of unit step equals the first derivative plus one sixth of the third derivative plus higher terms, so

$$D_n=\frac{z^2}{\nu_n^3}\left[1+\frac{2-6\beta^2}{\nu_n^2}+O(\nu_n^{-4})\right].$$

Combining this with the correction $-2\beta^2/\nu_n^2$ to the width, I obtain

$$\frac{\Gamma_n}{D_n}=2\beta\left[1-\frac{2-4\beta^2}{\nu_n^2}+O(\nu_n^{-4})\right]. \tag{12}$$

Width and spacing shrink by the same power of $\nu_n$, and their ratio tends to $2\beta$. The high members of the series are narrower than their spacing if $\beta<\tfrac12$, or equivalently $|\chi_{cc}|>e^{-\pi}$. They are wider than their spacing if $\beta>\tfrac12$.

(b) A Kepler orbit with binding energy $z^2/2\nu_n^2$ has the semimajor axis $r_n=\nu_n^2/z$. By Kepler's third law its period is

$$T_n=2\pi\sqrt{\frac{r_n^3}{z}}=\frac{2\pi\nu_n^3}{z^2}.$$

Therefore $\Gamma_n^{(0)}T_n=4\pi\beta$, and by (8)

$$e^{-\Gamma_n^{(0)}T_n}=|\chi_{cc}|^2=1-P . \tag{13}$$

Over one period the decay law removes the same fraction of probability as one encounter with the core. After $m$ periods the surviving fraction is $(1-P)^m$, and writing this product as an exponential in time produces the logarithm in (11). Its expansion is

$$\Gamma_n^{(0)}=\frac{1}{T_n}\left(P+\frac{P^2}{2}+\dots\right),$$

so that, to first order in $P$, the width is the frequency of encounters multiplied by the probability of escape in each.

## Problem 6. The series on the real energy axis

For one open channel write $S=e^{2i\delta}$. Find $d\delta/d\nu$ and the weight $|b_c|^2$ of the closed channel for $a_o=1$. Compare the full width at half maximum of this weight with $\Gamma_n$.

**Solution.** For a $2\times2$ matrix $\chi$, equation (7) can be put over one denominator:

$$S=\frac{\chi_{oo}-w\det\chi}{1-\chi_{cc}w}.$$

The $cc$ element of $\chi^{-1}=\chi^\dagger$ gives $\chi_{oo}=\chi_{cc}^*\det\chi$. I define a constant phase $\delta_0$ by $\det\chi=e^{2i(\delta_0+\pi\mu)}$ and abbreviate $\rho=e^{-2\pi\beta}$ and $y=\pi(\nu+\mu)$. Then

$$S=e^{2i\delta_0}\,\frac{\rho-e^{2iy}}{1-\rho\,e^{2iy}}=e^{2i\delta_0}\,\frac{\sin(y-i\pi\beta)}{\sin(y+i\pi\beta)}.$$

The logarithmic derivative is

$$\frac{d\delta}{d\nu}=\frac{\pi}{2i}\left[\cot(y-i\pi\beta)-\cot(y+i\pi\beta)\right]=\frac{\pi\sinh2\pi\beta}{\cosh2\pi\beta-\cos2y}.$$

The partial-fraction expansion $\pi\cot\pi x=\sum_n(x-n)^{-1}$, summed symmetrically over all integers, turns this into

$$\frac{d\delta}{d\nu}=\sum_{n=-\infty}^{\infty}\frac{\beta}{(\nu-\nu_n)^2+\beta^2}.$$

In the variable $\nu$ the slope of the phase is a row of identical Lorentzians, each of full width $2\beta$ and area $\pi$. The phase therefore rises by $\pi$ per unit of $\nu$, whatever the value of $\beta$.

From (6) and $|\chi_{co}|^2=1-\rho^2$ I get

$$|b_c|^2=\frac{1-\rho^2}{1-2\rho\cos2y+\rho^2}=\frac{\sinh2\pi\beta}{2\left(\sin^2y+\sinh^2\pi\beta\right)}=\frac1\pi\frac{d\delta}{d\nu}.$$

The weight has maxima $\coth\pi\beta$ at $\nu=\nu_n$ and minima $\tanh\pi\beta$ halfway between. It takes half its maximum value where $\sin^2y=\sinh^2\pi\beta$, which has solutions if $\sinh\pi\beta\le1$. Under that condition the full width in $\nu$ is

$$\Delta\nu=\frac{2}{\pi}\arcsin(\sinh\pi\beta)=2\beta\left[1+\frac{\pi^2\beta^2}{3}+O(\beta^4)\right].$$

By (1), the two points $\nu_n\pm\Delta\nu/2$ are separated in energy by $\Delta E_n=z^2\nu_n\Delta\nu/(\nu_n^2-\Delta\nu^2/4)^2$. Dividing by the width in (10) gives

$$\frac{\Delta E_n}{\Gamma_n}=1+\frac{\pi^2\beta^2}{3}+\frac{4\beta^2}{\nu_n^2}+O(\beta^4). \tag{14}$$

For small $\beta$, the width of the peak on the real axis thus agrees with the width of the pole up to relative terms of order $\beta^2$.

## Problem 7. The complex defect from the reaction matrix

For one open channel, express $\chi_{cc}$, $P$ and $|b_c|^2$ through the three real numbers $K_{oo}$, $K_{oc}$ and $K_{cc}$. Find $\beta$ for weak coupling.

**Solution.** I write (3) as $\chi=2(1-iK)^{-1}-1$. With the determinant

$$d=\det(1-iK)=(1-iK_{oo})(1-iK_{cc})+K_{oc}^2 ,$$

the two elements I need are

$$\chi_{cc}=\frac{(1-iK_{oo})(1+iK_{cc})-K_{oc}^2}{d},\qquad \chi_{oc}=\frac{2iK_{oc}}{d}. \tag{15}$$

Equation (8) is equivalent to $\chi_{cc}=(1+it)/(1-it)$ with $t=\tan\pi(\mu+i\beta)$. Dividing the numerator and denominator of $\chi_{cc}$ in (15) by $1-iK_{oo}$, I read off

$$\tan\pi(\mu+i\beta)=K_{cc}+\frac{iK_{oc}^2}{1-iK_{oo}}.$$

This reduces to the relation of Problem 2 when $K_{oc}=0$. The escape probability is

$$P=|\chi_{oc}|^2=\frac{4K_{oc}^2}{(1-K_{oo}K_{cc}+K_{oc}^2)^2+(K_{oo}+K_{cc})^2}, \tag{16}$$

and its insertion in (8) gives, for weak coupling,

$$\beta=\frac{K_{oc}^2}{\pi(1+K_{oo}^2)(1+K_{cc}^2)}+O(K_{oc}^4).$$

For the weight I put $A=\sin\pi\nu+K_{cc}\cos\pi\nu$. From (15),

$$d\,e^{-i\pi\nu}(1-\chi_{cc}w)=2\left(K_{oc}^2\cos\pi\nu-K_{oo}A\right)-2iA ,$$

so that (6), with $a_o=1$, becomes

$$|b_c|^2=\frac{K_{oc}^2}{A^2+\left(K_{oc}^2\cos\pi\nu-K_{oo}A\right)^2}. \tag{17}$$

## Problem 8. The 2snp series of Li⁺

Model the doubly excited $2snp\;{}^1P^o$ series of Li⁺, below the Li²⁺ threshold of principal quantum number 2, with one closed and one open channel. Take an infinitely heavy point nucleus of charge $Z=3$. Use the assumed model parameters $K_{oo}=$ −0.05, $K_{oc}=$ 0.1 and $K_{cc}=$ −0.3, and adopt premises 1 to 4 for $n\ge3$. Find (a) the channels and the complex defect, (b) the positions, widths and lifetimes, and (c) the width of the $n=4$ peak on the real axis.

**Solution.** (a) The ion Li²⁺ is hydrogen-like, with levels $-Z^2/2N^2$. The thresholds for $N=1$ and $N=2$ are $I_o=-9/2$ and $I_c=-9/8$ hartree, which lie 91.8 eV apart. The outer electron sees the nucleus screened by one electron, so the charge that enters (11) is $z=Z-1=2$.

Between the two thresholds an escaping electron leaves the ion in $1s$. Total angular momentum $L=1$ then requires a $p$ wave, and the open channel is $1s\,\varepsilon p$, where $\varepsilon$ is the kinetic energy of that electron. Three channels of this symmetry belong to $N=2$, namely $2snp$, $2pns$ and $2pnd$. I define the model by keeping $2snp$ as channel $c$ and setting its couplings, and those of the open channel, to all other channels to zero. The resonance parameters below belong to this model with its assumed $K$.

Equation (16) gives $P=$ 0.0360, so that $|\chi_{cc}|=$ 0.9819. The phase of $\chi_{cc}$ in (15) and the logarithm in (8) give

- $\mu=$ −0.0926,
- $\beta=$ 0.00291.

The weak-coupling formula of Problem 7 gives 0.00291 for $\beta$.

(b) With $z=2$, equation (11) reads

$$\Gamma_n^{(0)}=\frac{8\beta}{\nu_n^3}=-\frac{4}{\pi\nu_n^3}\ln|\chi_{cc}|\quad\text{hartree},$$

so the reduced width $\nu_n^3\Gamma_n^{(0)}$ is 0.634 eV for the whole series. I compute the table from (10).

| $n$ | $\nu_n$ | $I_c-E_n$ (eV) | $\Gamma_n$ (meV) | lifetime (ps) | $\Gamma_n/D_n$ |
|---|---|---|---|---|---|
| 4 | 4.093 | 3.25 | 9.25 | 0.0711 | 0.00515 |
| 5 | 5.093 | 2.10 | 4.80 | 0.137 | 0.00539 |
| 6 | 6.093 | 1.47 | 2.80 | 0.235 | 0.00552 |
| 10 | 10.093 | 0.534 | 0.617 | 1.07 | 0.00571 |
| 20 | 20.093 | 0.135 | 0.0782 | 8.42 | 0.00580 |
| 40 | 40.093 | 0.0339 | 0.00984 | 66.9 | 0.00582 |

At $n=4$ the simple form (11) exceeds the tabulated width by the fraction 1.0 × 10⁻⁶, and by Problem 4 this fraction falls as $n$ grows. The last column rises toward $2\beta=$ 0.00583, as (12) requires.

The $n=4$ state ejects an electron with $\varepsilon=E_4-I_o=$ 88.6 eV. Its orbital period is $T_4=$ 2.60 fs. By (13), the lifetime $1/\Gamma_n^{(0)}$ amounts to $1/(4\pi\beta)=$ 27.3 periods, for this member and for every other.

(c) The weight (17) peaks at $\nu_4$ with the height $\coth\pi\beta=$ 109. I solve numerically for the two values of $\nu$ at which (17) takes half this height and convert them to energies with (1). Their separation is $\Delta E_4=$ 9.25361 meV, while the pole gives $\Gamma_4=$ 9.25333 meV. The relative difference is 3.0 × 10⁻⁵, and the two $\beta^2$ terms of (14) add up to 3.0 × 10⁻⁵.

Since $\beta<\tfrac12$, the high members of the model series remain narrower than their spacing all the way to the Li²⁺ threshold. Their widths fall as $8\beta/\nu_n^3$ hartree, and the ratio of width to spacing tends to $2\beta=-\pi^{-1}\ln|\chi_{cc}|$, which is 0.583 percent.